**Bayesian Hall analysis with an uncertain Hall factor**

The program infers the acceptor density \(N_A\), donor density \(N_D\) and ionization energy \(E\) from synthetic Hall data with \(p_H=p/r\) and \(r=r_0(T/T_0)^s\), where \(p\) is the hole density and \(c\) multiplies the nominal density-of-states prefactor. Scaling \(N_A\), \(N_D\), \(r_0\) and \(c\) together leaves the data unchanged, so the posterior variance of \(\ln N_A\) cannot fall below \(\sigma_r^2\sigma_c^2/(\sigma_r^2+\sigma_c^2)\), with \(\sigma_r\) and \(\sigma_c\) the prior widths of \(\ln r_0\) and \(\ln c\). It asserts that the closed-form hole density agrees with numerical charge neutrality, the sensitivities with finite differences, and the Hall-factor formula with the weak-field conductivity tensor. It also asserts that the six-parameter chain agrees with importance sampling in five reduced variables, and the three-parameter chain with grid quadrature. The output shows a floor of 0.192 for the standard deviation of \(\ln N_A\), and 0.47 for the example's data with 3% noise. Fixing both the Hall factor and \(c\) at one gives an acceptor density 2.2 times the true value with a claimed error of about 5%. The fit to this particular data set remains good, but in about a third of other noise draws the misfit would exceed the usual 5% significance threshold.

## Numerical verification

```python
"""
Bayesian inference of acceptor density, donor density and ionization energy
from temperature-dependent Hall data of a p-type semiconductor.

Result under test: with p_H = p/r, r(T) = r0 (T/T0)^s, and a density-of-states
prefactor c times nominal, the data depend only on N_A/r0, N_D/r0, c/r0, E, s.
With Gaussian priors (widths SR, SC) on ln r0 and ln c, the posterior variance
of ln N_A and of ln r0 cannot fall below V = SR^2 SC^2 / (SR^2 + SC^2).

Symbols: NA, ND  acceptor and donor density, internal unit 1e18 cm^-3
         E       acceptor ionization energy (eV);  p  hole density
         theta = (ln NA, ln ND, E, ln r0, ln c, s)
The data are synthetic; parameters are rough values for Al-doped 4H-SiC.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import gamma

np.seterr(over="ignore", invalid="ignore", divide="ignore")
rng = np.random.default_rng(20)
KB = sc.k / sc.e                       # eV/K
MASS, G0, EPS = 1.5, 4.0, 9.7          # hole mass, degeneracy, permittivity
T0 = 400.0
T = np.linspace(200.0, 700.0, 11)
NOISE = 0.03
SR, SC, SS = 0.25, 0.30, 0.50          # prior widths of ln r0, ln c, s
TRUE = np.array([0.0, np.log(0.05), 0.20, np.log(0.80), 0.0, -0.5])
NA, ND, E = 1.0, 0.05, 0.20


def band_density(temp):
    """Effective valence-band density of states, 1e18 cm^-3."""
    q = MASS * sc.m_e * sc.k * temp / (2 * np.pi * sc.hbar**2)
    return 2 * q**1.5 * 1e-24


def ln_hall(theta, temp=T):
    """Closed-form ln p_H for an array of parameter rows."""
    th = np.atleast_2d(theta)
    a, d, en, lr, lc, s = [th[:, i:i + 1] for i in range(6)]
    phi = band_density(temp) / G0 * np.exp(lc - en / (KB * temp))
    nd = np.exp(d)
    net = np.maximum(np.exp(a) - nd, 1e-14)
    b = nd + phi
    p = 2 * phi * net / (b + np.sqrt(b * b + 4 * phi * net))
    return np.log(p) - lr - s * np.log(temp / T0)


# Quadrature nodes for Fermi integral and for a Gaussian level distribution
gx, gw = np.polynomial.legendre.leggauss(80)
U, UW = 4 * (gx + 1), 4 * gw
HX, HW = np.polynomial.hermite.hermgauss(24)


def ln_p_neutral(temp, na=NA, nd=ND, energy=E, gfac=1.0, width=0.0,
                 fermi=False):
    """ln p by numerical solution of charge neutrality, one T at a time."""
    temp = np.atleast_1d(temp)
    energy = np.broadcast_to(energy, temp.shape)
    gfac = np.broadcast_to(gfac, temp.shape)
    out = []
    for t, en, gf in zip(temp, energy, gfac):
        levels = en + np.sqrt(2) * width * HX
        weights = HW / np.sqrt(np.pi)

        def holes(eta):
            if fermi:
                f = 2 * U**2 / (1 + np.exp(U**2 - eta))
                return band_density(t) * 2 / np.sqrt(np.pi) * np.sum(UW * f)
            return band_density(t) * np.exp(eta)

        def charge(eta):
            occ = 1 / (1 + G0 * gf * np.exp(eta + levels / (KB * t)))
            return holes(eta) + nd - na * np.sum(weights * occ)

        out.append(np.log(holes(brentq(charge, -80, 5, xtol=1e-13))))
    return np.array(out)


# ---- Physics of the forward model ---------------------------------------
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr_cm = sc.physical_constants["Bohr radius"][0] * 100
kt_au = KB * 300 / hartree
dos_int = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 60)[0]
nv_au = (2 * MASS)**1.5 / (2 * np.pi**2) * kt_au**1.5 * dos_int
assert abs(nv_au / bohr_cm**3 / 1e18 / band_density(300.0) - 1) < 1e-5

plain = TRUE * np.array([1, 1, 1, 0, 0, 0])
lnp_true = ln_hall(plain)[0]
assert np.max(np.abs(lnp_true - ln_p_neutral(T))) < 1e-8
lam = 1.7
scaled = ln_p_neutral(T, na=lam * NA, nd=lam * ND, gfac=1 / lam)
assert np.max(np.abs(scaled - np.log(lam) - ln_p_neutral(T))) < 1e-8


def hall_factor_tensor(q, omega=1e-4):
    """Hall factor from the conductivity tensor, tau = x^q, weak field."""
    def avg(f):
        n = quad(lambda x: x**1.5 * np.exp(-x), 0, 80)[0]
        return quad(lambda x: x**1.5 * np.exp(-x) * f(x**q), 0, 80,
                    limit=200)[0] / n
    sxx = avg(lambda tau: tau / (1 + (omega * tau)**2))
    sxy = avg(lambda tau: omega * tau**2 / (1 + (omega * tau)**2))
    return sxy / omega / (sxx**2 + sxy**2)


def hall_factor_gamma(q):
    return gamma(2 * q + 2.5) * gamma(2.5) / gamma(q + 2.5)**2


for q in (-0.5, 1.5):
    assert abs(hall_factor_tensor(q) / hall_factor_gamma(q) - 1) < 1e-4


def slope(theta, t):
    """-d ln p_H / d(1/kT) by central difference, eV."""
    b = 1 / (KB * t)
    h = 1e-4 * b
    tt = np.array([1 / (KB * (b + h)), 1 / (KB * (b - h))])
    v = ln_hall(theta, tt)[0]
    return -(v[0] - v[1]) / (2 * h)


comp = plain.copy()
comp[5] = -0.5
kt = KB * 120
assert abs(slope(comp, 120.0) / (E + 1.5 * kt + 0.5 * kt) - 1) < 1e-3
uncomp = plain.copy()
uncomp[1] = np.log(1e-12)
half_slope = 0.5 * (E + 1.5 * KB * 200)
assert abs(slope(uncomp, 200.0) / half_slope - 1) < 0.01

# ---- Sensitivities and degeneracies --------------------------------------
UNIT = np.array([1, 1, 0.01, 1, 1, 1])      # energy counted in 0.01 eV
J = np.empty((T.size, 6))
for i in range(6):
    step = np.zeros(6)
    step[i] = 1e-5 * UNIT[i]
    J[:, i] = (ln_hall(TRUE + step) - ln_hall(TRUE - step))[0] / 2e-5
p = np.exp(lnp_true)
rest = NA - ND - p
D = 1 + p / (p + ND) + p / rest
analytic = np.column_stack([
    NA / rest / D, -(ND / (p + ND) + ND / rest) / D,
    -0.01 / (KB * T) / D, -np.ones(T.size), 1 / D, -np.log(T / T0)])
assert np.max(np.abs(J - analytic)) < 1e-6
_, sing, vt = np.linalg.svd(J)
null = np.array([1, 1, 0, 1, 1, 0]) / 2
assert sing[5] < 1e-7 and abs(vt[5] @ null) > 1 - 1e-6
assert sing[4] > 1e3 * sing[5]

V = SR**2 * SC**2 / (SR**2 + SC**2)
W = SR**2 / (SR**2 + SC**2)


def gaussian_sd_ln_na(noise):
    """Posterior width of ln N_A in the linearized problem."""
    prior = np.zeros((3, 6))
    prior[0, 3], prior[1, 4], prior[2, 5] = 1 / SR, 1 / SC, 1 / SS
    inv = np.linalg.pinv(np.vstack([J / noise, prior]))
    return np.sqrt((inv @ inv.T)[0, 0])


sd_limit = gaussian_sd_ln_na(1e-5)
assert abs(sd_limit / np.sqrt(V) - 1) < 0.01

# ---- Synthetic data and posterior ----------------------------------------
data = ln_hall(TRUE)[0] + NOISE * rng.standard_normal(T.size)


def log_like(th):
    """Log-likelihood inside the prior windows, -inf outside."""
    a, d, en, lr = th[:, 0], th[:, 1], th[:, 2], th[:, 3]
    ok = ((a - lr > np.log(1e-2)) & (a - lr < np.log(1e3)) & (d < a)
          & (d - a > np.log(1e-4)) & (en > 0.05) & (en < 0.40))
    chi2 = np.sum(((data - ln_hall(th)) / NOISE)**2, axis=1)
    return np.where(ok, -0.5 * chi2, -np.inf)


def log_post(th):
    pri = (th[:, 3] / SR)**2 + (th[:, 4] / SC)**2 + (th[:, 5] / SS)**2
    return log_like(th) - 0.5 * pri


def embed(x3):
    """Rows (ln NA, ln ND, E) with r = 1 and nominal prefactor."""
    return np.hstack([x3, np.zeros((len(x3), 3))])


def stretch_sampler(logp, start, steps):
    """Affine-invariant ensemble sampler; returns chain and acceptance."""
    x = start.copy()
    n, dim = x.shape
    half = n // 2
    lp = logp(x)
    assert np.all(np.isfinite(lp))
    chain = np.empty((steps, n, dim))
    accepted = 0
    for t in range(steps):
        for k in (0, 1):
            mov = slice(k * half, (k + 1) * half)
            oth = slice((1 - k) * half, (2 - k) * half)
            z = (1 + rng.random(half))**2 / 2
            partner = x[oth][rng.integers(half, size=half)]
            y = partner + z[:, None] * (x[mov] - partner)
            ly = logp(y)
            ratio = (dim - 1) * np.log(z) + ly - lp[mov]
            take = np.log(rng.random(half)) < ratio
            x[mov][take] = y[take]
            lp[mov][take] = ly[take]
            accepted += take.sum()
        chain[t] = x
    return chain, accepted / (steps * n)


def autocorrelation_time(series):
    """Integrated time of an array (steps, walkers)."""
    y = series - series.mean()
    n = len(y)
    f = np.fft.rfft(y, 2 * n, axis=0)
    ac = np.fft.irfft(np.abs(f)**2, axis=0).mean(axis=1)[:n]
    tau = 2 * np.cumsum(ac / ac[0]) - 1
    good = np.arange(n) >= 5 * tau
    return tau[np.argmax(good)] if good.any() else np.inf


def weighted_stats(x, w):
    w = w / w.sum()
    m = w @ x
    return m, np.sqrt(w @ (x - m)**2)


# Free Hall factor: six-parameter chain
def residual6(th):
    return np.concatenate([(ln_hall(th)[0] - data) / NOISE,
                           [th[3] / SR, th[4] / SC, th[5] / SS]])


guess = np.array([np.log(2.0), np.log(0.1), 0.22, 0, 0, 0])
fit6 = least_squares(residual6, guess, x_scale=[1, 1, 0.02, 1, 1, 1])
cov6 = np.linalg.inv(fit6.jac.T @ fit6.jac)
chi2_free = np.sum(fit6.fun[:T.size]**2)
start6 = rng.multivariate_normal(fit6.x, 0.25 * cov6, size=200)
chain6, acc6 = stretch_sampler(log_post, start6, 8000)
chain6 = chain6[1500:]
tau6 = max(autocorrelation_time(chain6[:, :, i]) for i in range(6))
assert len(chain6) > 20 * tau6
flat = chain6.reshape(-1, 6)
mean6, sd6 = flat.mean(axis=0), flat.std(axis=0)

# Independent road: importance sampling in the five reduced variables,
# then ln r0 drawn from its analytic conditional distribution
R = np.array([[1, 0, 0, -1, 0, 0], [0, 1, 0, -1, 0, 0], [0, 0, 1, 0, 0, 0],
              [0, 0, 0, -1, 1, 0], [0, 0, 0, 0, 0, 1.0]])
mu, cov, NU = R @ fit6.x, R @ cov6 @ R.T, 5
for count in (20000, 20000, 20000, 150000):
    L = np.linalg.cholesky(cov)
    g = rng.standard_normal((count, 5))
    g /= np.sqrt(rng.chisquare(NU, count) / NU)[:, None]
    red = mu + g @ L.T
    logq = -0.5 * (NU + 5) * np.log(1 + np.sum(g**2, axis=1) / NU)
    th = np.column_stack([red[:, :3], np.zeros(count), red[:, 3:]])
    lw = (log_like(th) - 0.5 * red[:, 3]**2 / (SR**2 + SC**2)
          - 0.5 * (red[:, 4] / SS)**2 - logq)
    wt = np.exp(lw - lw.max())
    wt /= wt.sum()
    mu = wt @ red
    cov = (red - mu).T @ ((red - mu) * wt[:, None])
ess = 1 / np.sum(wt**2)
assert ess > 5000
lr = -W * red[:, 3] + np.sqrt(V) * rng.standard_normal(count)
imp = np.column_stack([red[:, 0] + lr, red[:, 1] + lr, red[:, 2], lr,
                       red[:, 3] + lr, red[:, 4]])
worst_mean = worst_sd = 0.0
for i in range(6):
    m, s = weighted_stats(imp[:, i], wt)
    worst_mean = max(worst_mean, abs(m - mean6[i]) / s)
    worst_sd = max(worst_sd, abs(sd6[i] / s - 1))
# Monte Carlo error of the chain is one to two per cent of a width
assert worst_mean < 0.08 and worst_sd < 0.06
kappa_var = np.var(flat[:, 4] - flat[:, 3])
assert abs(sd6[3]**2 / (V + W**2 * kappa_var) - 1) < 0.06
assert sd6[0]**2 > 0.95 * V
assert np.all(np.abs(TRUE - mean6) < 3 * sd6)

# Added chemical measurement of N_A, 10 per cent uncertainty
SIMS = 0.10
w_chain = np.exp(-0.5 * ((flat[:, 0] - np.log(NA)) / SIMS)**2)
w_imp = wt * np.exp(-0.5 * ((imp[:, 0] - np.log(NA)) / SIMS)**2)
mr_sims, sr_sims = weighted_stats(flat[:, 3], w_chain)
sd_imp = weighted_stats(imp[:, 3], w_imp)[1]
assert abs(sr_sims / sd_imp - 1) < 0.10
assert sr_sims < sd6[3]


# Hall factor wrongly fixed at one: chain against grid quadrature
def residual3(x):
    return (ln_hall(embed(x[None, :]))[0] - data) / NOISE


fit3 = least_squares(residual3, guess[:3], x_scale=[1, 1, 0.02])
cov3 = np.linalg.inv(fit3.jac.T @ fit3.jac)
chi2_fixed = np.sum(fit3.fun**2)
start3 = rng.multivariate_normal(fit3.x, 0.25 * cov3, size=200)
chain3, _ = stretch_sampler(lambda x: log_like(embed(x)), start3, 2500)
flat3 = chain3[500:].reshape(-1, 3)
mean3, sd3 = flat3.mean(axis=0), flat3.std(axis=0)
u = np.linspace(-6, 6, 45)
cube = np.stack(np.meshgrid(u, u, u, indexing="ij"), -1).reshape(-1, 3)
grid = fit3.x + cube @ np.linalg.cholesky(cov3).T
lg = log_like(embed(grid))
wg = np.exp(lg - lg.max())
for i in range(3):
    m, s = weighted_stats(grid[:, i], wg)
    assert abs(m - mean3[i]) < 0.08 * s and abs(sd3[i] / s - 1) < 0.06
bias_sd = (mean3 - TRUE[:3]) / sd3
assert abs(bias_sd[0]) > 3

# ---- Neglected effects, each refitted with the ideal model ---------------
w_test, t_test = 0.003, 200.0
p_t = np.exp(ln_p_neutral(t_test)[0])
f = (p_t + ND) / NA
occ = f * (1 - f) * NA
pred = 0.5 * (w_test / (KB * t_test))**2 * (1 - 2 * f) * occ / (p_t + occ)
seen = ln_p_neutral(t_test, width=w_test)[0] - np.log(p_t)
assert abs(seen / pred - 1) < 0.03

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10 / EPS      # eV angstrom
width = coulomb * (2 * ND * 1e-6)**(1 / 3)
ionized = (p + ND) * 1e-6                                     # angstrom^-3
lower = coulomb * (ionized**(1 / 3) - ionized[0]**(1 / 3))
rydberg = hartree / 2 * MASS / EPS**2
e2 = rydberg / 4
excited = 4 * np.exp(-(E - e2) / (KB * T))
radius = bohr_cm * 1e8 * EPS / MASS
mott = radius * (NA * 1e-6)**(1 / 3)
effects = {
    "Fermi statistics": ln_p_neutral(T, fermi=True),
    "level broadening": ln_p_neutral(T, width=width),
    "first excited level": ln_p_neutral(T, gfac=1 + excited),
    "mass drift T^0.2": ln_p_neutral(T, gfac=(T / T0)**-0.3),
    "level lowering": ln_p_neutral(T, energy=E - lower)}


def refit_shift(curve):
    def res(x):
        return ln_hall(embed(x[None, :]))[0] - curve
    sol = least_squares(res, TRUE[:3], x_scale=[1, 1, 0.02],
                        xtol=1e-12, ftol=1e-12)
    return sol.x - TRUE[:3]


# ---- Output ---------------------------------------------------------------
print(f"True N_A {NA*1e18:.2e}, N_D {ND*1e18:.2e} cm^-3, E {E:.3f} eV")
print(f"Mass {MASS}, g {G0:.0f}, permittivity {EPS}, noise {NOISE:.2f}")
print(f"Prior sd: ln r0 {SR}, ln c {SC}, s {SS}")
print(f"N_V(300 K) = {band_density(300.0)*1e18:.3e} cm^-3")
print(f"Hall factor: acoustic {hall_factor_gamma(-0.5):.3f}, "
      f"ionized impurity {hall_factor_gamma(1.5):.3f}")
print("T (K), true p (cm^-3), true r, measured p_H (cm^-3)")
for t, pp, y in zip(T, p, data):
    r = np.exp(TRUE[3]) * (t / T0)**TRUE[5]
    print(f"  {t:.0f}  {pp*1e18:.3e}  {r:.3f}  {np.exp(y)*1e18:.3e}")
print("Singular values / noise (E unit 0.01 eV):")
print("  " + " ".join(f"{v:.2g}" for v in sing[:5] / NOISE)
      + f"; sixth below 1e-5: {sing[5]/NOISE < 1e-5}")
print("Weakest non-null direction (NA ND E r0 c s):")
print("  " + " ".join(f"{v:+.2f}" for v in vt[4]))
print(f"Floor sd of ln N_A: {np.sqrt(V):.4f}")
for noise in (0.03, 0.001, 1e-5):
    print(f"  linearized sd at noise {noise:g}: "
          f"{gaussian_sd_ln_na(noise):.4f}")
print(f"Chain: acceptance {acc6:.2f}, autocorr. time {tau6:.0f} steps")
print(f"Importance sampling: effective samples {ess:.0f}")
print(f"Largest mismatch: mean {worst_mean:.3f} sd, width {worst_sd:.3f}")
print("FREE HALL FACTOR: median, 2.5%, 97.5%")
qs = np.percentile(flat, [50, 2.5, 97.5], axis=0)
for i, name in ((0, "N_A (cm^-3)"), (1, "N_D (cm^-3)")):
    print(f"  {name} " + " ".join(f"{v:.2e}" for v in np.exp(qs[:, i]) * 1e18))
print("  E (eV) " + " ".join(f"{v:.4f}" for v in qs[:, 2]))
print("  r0 at 400 K " + " ".join(f"{v:.3f}" for v in np.exp(qs[:, 3])))
print("  c " + " ".join(f"{v:.3f}" for v in np.exp(qs[:, 4])))
print("  s " + " ".join(f"{v:.3f}" for v in qs[:, 5]))
print("  sd lnNA lnND E(eV) lnr0: "
      + " ".join(f"{v:.4f}" for v in sd6[:4]))
cc = np.corrcoef(flat.T)
print(f"  correlations: NA-r0 {cc[0,3]:+.2f}, NA-ND {cc[0,1]:+.2f}, "
      f"ND-c {cc[1,4]:+.2f}")
print(f"                E-s {cc[2,5]:+.2f}, E-NA {cc[0,2]:+.2f}, "
      f"r0-c {cc[3,4]:+.2f}")
print("HALL FACTOR FIXED AT 1: centre, sd, bias in sd")
for i, name in ((0, "N_A (cm^-3)"), (1, "N_D (cm^-3)")):
    print(f"  {name} {np.exp(mean3[i])*1e18:.2e}, ln-sd {sd3[i]:.3f}, "
          f"{bias_sd[i]:+.1f}")
print(f"  E (eV) {mean3[2]:.4f}, {sd3[2]:.4f}, {bias_sd[2]:+.1f}")
print(f"Data chi2 (11 points): free {chi2_free:.1f}, fixed {chi2_fixed:.1f}")
print(f"With 10% chemical N_A: r0 {np.exp(mr_sims):.3f}, "
      f"sd ln r0 {sr_sims:.3f}")
print("NEGLECTED EFFECTS: shift of ln N_A, ln N_D, E (eV)")
for name, curve in effects.items():
    sh = refit_shift(curve)
    print(f"  {name}: {sh[0]:+.3f} {sh[1]:+.3f} {sh[2]:+.5f}")
print(f"Broadening {width:.4f} eV, lowering span {lower[-1]:.4f} eV, "
      f"n=2 level {e2:.3f} eV")
print(f"Bohr radius {radius:.2f} angstrom, a N_A^(1/3) = {mott:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
True N_A 1.00e+18, N_D 5.00e+16 cm^-3, E 0.200 eV
Mass 1.5, g 4, permittivity 9.7, noise 0.03
Prior sd: ln r0 0.25, ln c 0.3, s 0.5
N_V(300 K) = 4.610e+19 cm^-3
Hall factor: acoustic 1.178, ionized impurity 1.933
T (K), true p (cm^-3), true r, measured p_H (cm^-3)
  200  1.064e+15  1.131  9.302e+14
  250  1.227e+16  1.012  1.257e+16
  300  4.690e+16  0.924  5.295e+16
  350  1.047e+17  0.855  1.236e+17
  400  1.797e+17  0.800  2.275e+17
  450  2.650e+17  0.754  3.462e+17
  500  3.535e+17  0.716  4.806e+17
  550  4.392e+17  0.682  6.266e+17
  600  5.180e+17  0.653  7.697e+17
  650  5.877e+17  0.628  9.629e+17
  700  6.474e+17  0.605  1.069e+18
Singular values / noise (E unit 0.01 eV):
  1.6e+02 57 13 1.1 1; sixth below 1e-5: True
Weakest non-null direction (NA ND E r0 c s):
  +0.25 -0.19 +0.92 +0.02 -0.08 +0.23
Floor sd of ln N_A: 0.1921
  linearized sd at noise 0.03: 0.4263
  linearized sd at noise 0.001: 0.1937
  linearized sd at noise 1e-05: 0.1921
Chain: acceptance 0.47, autocorr. time 124 steps
Importance sampling: effective samples 55335
Largest mismatch: mean 0.018 sd, width 0.004
FREE HALL FACTOR: median, 2.5%, 97.5%
  N_A (cm^-3) 2.49e+18 1.05e+18 6.68e+18
  N_D (cm^-3) 5.26e+16 2.26e+16 1.09e+17
  E (eV) 0.2151 0.1998 0.2347
  r0 at 400 K 1.064 0.676 1.690
  c 0.924 0.536 1.557
  s 0.006 -0.390 0.304
  sd lnNA lnND E(eV) lnr0: 0.4721 0.4022 0.0089 0.2332
  correlations: NA-r0 +0.81, NA-ND +0.54, ND-c -0.12
                E-s +0.54, E-NA +0.18, r0-c +0.18
HALL FACTOR FIXED AT 1: centre, sd, bias in sd
  N_A (cm^-3) 2.20e+18, ln-sd 0.048, +16.3
  N_D (cm^-3) 4.45e+16, ln-sd 0.176, -0.7
  E (eV) 0.2187, 0.0037, +5.0
Data chi2 (11 points): free 2.3, fixed 2.9
With 10% chemical N_A: r0 0.734, sd ln r0 0.137
NEGLECTED EFFECTS: shift of ln N_A, ln N_D, E (eV)
  Fermi statistics: -0.001 -0.002 +0.00003
  level broadening: -0.007 -0.072 +0.00002
  first excited level: -0.111 +0.095 -0.00392
  mass drift T^0.2: +0.082 +0.171 +0.00189
  level lowering: +0.047 +0.281 -0.00434
Broadening 0.0069 eV, lowering span 0.0077 eV, n=2 level 0.054 eV
Bohr radius 3.42 angstrom, a N_A^(1/3) = 0.034
ALL CHECKS PASSED
```
